Golden-rule rate and Franck–Condon weighted density of states for a small-polaron hop

1. Premises and conventions

I treat one electron that sits on a donor site D or on an acceptor site A. In each of these two electronic states the nuclei have their own Hamiltonian. The full Hamiltonian is

H = |D⟩H_D⟨D| + |A⟩H_A⟨A| + V(|D⟩⟨A| + |A⟩⟨D|).

My premises are these.

(a) Condon approximation: V is a real constant, independent of the nuclear coordinates.
(b) V is treated to lowest order, so that the transition probability is of order V².
(c) At time zero the electron is on D and the nuclei are in thermal equilibrium on the donor surface, with β = 1/(k_B T).
(d) The nuclear spectrum is dense enough that the correlation function C(t) defined below decays and can be integrated over all times.

I split off the driving energy as a rigid shift of the acceptor surface, H_A = h_A + ΔG. ΔG is negative for a downhill transfer. The nuclear eigenstates obey

H_D|i⟩ = E_i|i⟩,  H_A|f⟩ = E_f|f⟩,  h_A|f⟩ = ε_f|f⟩,  E_f = ε_f + ΔG.

The initial weights are P_i = exp(−βE_i)/Z_D, and ⟨…⟩_D = Σ_i P_i⟨i|…|i⟩ is the thermal average on the donor surface. Time integrals without limits run from −∞ to ∞.

2. Transition probability to order V²

I start from one state |D⟩|i⟩. By premise (a) the matrix element to |A⟩|f⟩ is V⟨f|i⟩. First-order time-dependent perturbation theory gives the amplitude

c_f(t) = −(i/ħ) V⟨f|i⟩ ∫₀ᵗ ds exp[i(E_f − E_i)s/ħ].

I square it, sum over final states and average over initial states. The squared time integral is a double integral over s and s′ whose integrand depends on s − s′ alone. With

C(u) = Σ_if P_i |⟨i|f⟩|² exp[i(E_i − E_f)u/ħ]  (1)

the probability of finding the electron on A is

P(t) = (V²/ħ²) ∫₀ᵗ ds ∫₀ᵗ ds′ C(s − s′).

The sign in the exponent of (1) may be chosen this way because exchanging s and s′ leaves the double integral unchanged. In the square of side t, the line s − s′ = u carries the weight t − |u|. Hence

P(t) = (V²/ħ²) ∫ from −t to t du (t − |u|) C(u).  (2)

I differentiate with respect to t. The contributions from the limits vanish, because t − |u| is zero there, and what remains is

dP/dt = (V²/ħ²) ∫ from −t to t du C(u).

Once t exceeds the decay time of C, the right side no longer changes. This plateau is the rate:

k = (V²/ħ²) ∫ dt C(t).  (3)

For k to describe the transfer, the plateau has to be reached while P(t) is still small against 1. I check this on the numbers at the end.

3. The two equivalent forms

Operator form. In (1) I write exp(iE_i t/ħ)⟨i| = ⟨i|exp(iH_D t/ħ) and exp(−iE_f t/ħ)|f⟩ = exp(−iH_A t/ħ)|f⟩. The sum over f then contains Σ_f |f⟩⟨f| = 1, and

C(t) = ⟨exp(iH_D t/ħ) exp(−iH_A t/ħ)⟩_D.

Inserted in (3), this gives

k = (V²/ħ²) ∫ dt ⟨exp(iH_D t/ħ) exp(−iH_A t/ħ)⟩_D.  (4)

Spectral form. Term by term, ∫ dt exp[i(E_i − E_f)t/ħ] = 2πħ δ(E_i − E_f). So (3) becomes

k = (2π/ħ) V² F(ΔG),  (5)

F(ΔG) = Σ_if P_i |⟨i|f⟩|² δ(E_i − E_f) = Σ_if P_i |⟨i|f⟩|² δ(E_i − ε_f − ΔG).  (6)

F is the Franck–Condon weighted density of states, FCWD. It has the dimension of an inverse energy. By premise (d) the sum of delta functions stands for a continuous function of ΔG.

It is useful to remove the shift from the correlation function. Since ΔG is a number, C(t) = exp(−iΔG t/ħ) C₀(t) with

C₀(t) = ⟨exp(iH_D t/ħ) exp(−ih_A t/ħ)⟩_D.

From (6) I read off the Fourier pair

C₀(t) = ∫ dE F(E) exp(iEt/ħ),
F(ΔG) = (1/2πħ) ∫ dt exp(−iΔG t/ħ) C₀(t).  (7)

4. Sum rules

I now vary ΔG at fixed H_D and h_A.

Area. Integrating (6) over ΔG removes the delta function, and completeness gives Σ_f |⟨i|f⟩|² = 1. Therefore

∫ dΔG F(ΔG) = Σ_i P_i = 1.  (8)

With (5), ∫ dΔG k(ΔG) = 2πV²/ħ. This integrated rate depends neither on temperature nor on the shape of the nuclear surfaces.

First moment. The delta function replaces ΔG by E_i − ε_f:

∫ dΔG ΔG F(ΔG) = Σ_if P_i |⟨i|f⟩|² (E_i − ε_f).

For fixed i, Σ_f ⟨i|f⟩ε_f⟨f|i⟩ = ⟨i|h_A|i⟩, while E_i = ⟨i|H_D|i⟩. With the reorganisation energy defined as the mean vertical gap at zero driving energy,

λ = ⟨h_A − H_D⟩_D,

the result is

∫ dΔG ΔG F(ΔG) = −λ.  (9)

The mean of F as a distribution in ΔG thus lies at ΔG = −λ. The same two statements in the time domain are C₀(0) = 1 and C₀′(0) = −iλ/ħ, as one derivative of (7) shows.

5. Displaced harmonic modes

To evaluate F I need a nuclear model. I take independent harmonic modes whose frequencies are the same on both surfaces and whose equilibrium positions differ. For one mode of mass m and displacement d,

H_D = p²/2m + mω²q²/2,  h_A = p²/2m + mω²(q − d)²/2.

With q = √(ħ/2mω) (a + a†) these become

H_D = ħω(a†a + 1/2),
h_A = H_D + ħωg(a + a†) + ħωg²,  g = −d√(mω/2ħ).

The thermal average of a + a† is zero. The mode therefore contributes ħωg² = mω²d²/2 to λ. I write S = g² for its Huang–Rhys factor, so that its reorganisation energy is ħωS.

The unitary operator U = exp[g(a† − a)] shifts the ladder operator, U†aU = a + g, and therefore h_A = U†H_D U. The two spectra coincide and so do the two partition functions. In this model ΔG is hence the free-energy difference between acceptor and donor as well as the energy difference of the minima.

The correlation function becomes

C₀(t) = ⟨exp(iH_D t/ħ) U† exp(−iH_D t/ħ) U⟩_D = ⟨exp(X) exp(Y)⟩_D,
X = −g(a†e^{iωt} − a e^{−iωt}),  Y = g(a† − a).

The commutator is a number, [X, Y] = −2ig² sin ωt. The Baker–Campbell–Hausdorff formula then gives exp(X)exp(Y) = exp(X + Y) exp(−iS sin ωt), where

X + Y = va† − v*a,  v = g(1 − e^{iωt}),  |v|² = 2S(1 − cos ωt).

The thermal average of exp(va† − v*a) remains. Normal ordering splits off exp(−|v|²/2). In the average of exp(va†)exp(−v*a), terms with unequal powers of a† and a vanish, so

⟨exp(va†)exp(−v*a)⟩_D = Σ_l (−|v|²)^l/(l!)² ⟨a†^l a^l⟩_D.

With q₀ = exp(−βħω), the average is

⟨a†^l a^l⟩_D = (1 − q₀) Σ_N q₀^N N!/(N − l)! = l! [q₀/(1 − q₀)]^l = l! n^l,

where n = 1/(e^{βħω} − 1). The series sums to exp(−n|v|²). Collecting the factors, I find for one mode

C₀(t) = exp{−S[(2n + 1)(1 − cos ωt) + i sin ωt]}.  (10)

Its derivative at t = 0 is −iSω = −iλ/ħ, in agreement with the first-moment rule. For independent modes the correlation functions multiply and the exponents add.

6. A continuous phonon spectrum

A single mode makes C₀ periodic, which violates premise (d). I therefore distribute the reorganisation energy over a continuum. As a model I assume the density

Λ(ω) = (λ/ω_c) exp(−ω/ω_c),  ∫ from 0 to ∞ dω Λ(ω) = λ.

The Huang–Rhys factor in the interval dω is Λ(ω)dω/(ħω). I introduce the dimensionless quantities

x = βħω,  z = t/(ħβ),  r = k_B T/(ħω_c),  α = λ/(ħω_c).

Then C₀ = exp[−αK(z)] with

K(z) = ∫ from 0 to ∞ (dx/x) e^{−rx} [(2n + 1)(1 − cos xz) + i sin xz],  n = 1/(eˣ − 1).

The bracket equals (n + 1)(1 − e^{−ixz}) + n(1 − e^{ixz}). I expand n + 1 = Σ_l e^{−lx} and n = Σ_l e^{−(l+1)x}, both with l = 0, 1, 2, …, and pair terms of equal l:

K(z) = Σ_l ∫ from 0 to ∞ (dx/x) e^{−(r+l)x} [(1 − e^{−ixz}) + e^{−x}(1 − e^{ixz})].

For fixed z the paired bracket is bounded and of order x² at small x, so it is at most a constant times x². Each integral is then at most a constant times 1/(r + l)². The sum converges absolutely, which justifies exchanging it with the integral.

Frullani's integral, ∫ from 0 to ∞ (dx/x)(e^{−px} − e^{−(p+iz)x}) = ln(1 + iz/p) for p > 0, gives

K(z) = Σ_l { ln[1 + iz/(r + l)] + ln[1 − iz/(r + 1 + l)] }.

Hence exp(−K) is the infinite product of

(r + l)(r + 1 + l)/[(r + iz + l)(r + 1 − iz + l)].

The two numerator offsets and the two denominator offsets have the same sum, 2r + 1. Euler's product for the gamma function therefore gives a closed form:

C₀ = { Γ(r + iz) Γ(r + 1 − iz) / [Γ(r) Γ(r + 1)] }^α.  (11)

The power is defined by the logarithm that vanishes at z = 0. From (11), d ln C₀/dz at z = 0 is iα[ψ(r) − ψ(r + 1)] = −iα/r, with ψ the digamma function. Since α/r = βλ and t = ħβz, this is again C₀′(0) = −iλ/ħ.

7. Shifting the time contour

At real times C₀ oscillates. I remove the oscillation by moving the path of integration from z to z − i/2. The gamma functions in (11) have their poles at z = i(r + l) and z = −i(r + 1 + l), so the strip −1/2 ≤ Im z ≤ 0 is free of them. Gamma functions have no zeros, and the logarithm of (11) is analytic in the strip too. At large |Re z| the base in (11) falls off as exp(−π|Re z|) times a power of |Re z|. The end pieces of the contour therefore vanish.

On the shifted path the arguments become r + 1/2 + iz and r + 1/2 − iz, a complex-conjugate pair. The factor exp(−iβΔGz) acquires exp(−βΔG/2). With dt = ħβ dz, equation (7) turns into

F(ΔG) = (β/2π) e^{−βΔG/2} ∫ dz cos(βΔG z) B(z)^α,  (12)

B(z) = |Γ(r + 1/2 + iz)|² / [Γ(r) Γ(r + 1)].

The integral in (12) is even in ΔG. It follows that F(ΔG) = e^{−βΔG} F(−ΔG). The reverse transfer has driving energy −ΔG and the same displaced modes, so the forward and backward rates obey detailed balance.

8. A closed case that checks the factors

For α = 1 and r = 1/2, |Γ(1 + iz)|² = πz/sinh(πz) and Γ(1/2)Γ(3/2) = π/2, so B = 2z/sinh(πz). I use ∫ dz sin(yz)/sinh(πz) = tanh(y/2) and differentiate it with respect to y. With y = βΔG, (12) becomes

F(ΔG) = (β/2π) e^{−y/2} / cosh²(y/2).

Area: the odd part of e^{−y/2} drops out, which leaves (1/2π) ∫ dy / cosh(y/2) = 1, as (8) demands.

First moment: now the odd part survives, and β times the moment is −(1/2π) ∫ dy y sinh(y/2)/cosh²(y/2). Integration by parts turns this into −(1/π) ∫ dy / cosh(y/2) = −2. Here βλ = α/r = 2, so the moment is −λ, as (9) demands.

9. Illustration: a hop along c in rutile TiO2

I consider an electron small polaron on a Ti site of rutile TiO2 that hops to the Ti site one lattice vector c away. The lattice translation maps the donor state with its distortion onto the acceptor state with its distortion. The two minima therefore have equal energy, and ΔG = 0. The hop length is the lattice constant c = 2.95889 Å (compiled value, Burdett 1987), and I take the temperature of that value, T = 295 K.

The remaining inputs are assumed parameters of the model: λ = 1.0 eV, V = 10 meV and ħω_c = 25 meV, together with the density Λ(ω) of section 6. The results below are the model's.

The dimensionless parameters are r = 1.02 and α = 40. For the numerical work I separate the value at z = 0 from the integral:

∫ dz B(z)^α = B(0)^α J,  J = ∫ dz [B(z)/B(0)]^α.

I obtain B(0)^α = 7.40 × 10⁻⁵ and J = 0.293. Equation (12) then gives

F(0) = B(0)^α J/(2πk_B T) = 1.36 × 10⁻⁴ eV⁻¹,

and the golden rule (5) gives

k = (2π/ħ) V² F(0) = V² B(0)^α J/(ħk_B T) = 1.29 × 10⁸ s⁻¹.

Now the check that a rate exists. The thermal time is ħβ = 25.9 fs. I integrate the real-time function (11) from −ħβ to ħβ, and this reproduces the full integral, so dP/dt has reached its plateau at t = ħβ. At that moment (2) gives P = 2.5 × 10⁻⁴, and kħβ = 3.4 × 10⁻⁶. Both are small against 1, so the plateau is reached long before the donor is depleted.

If successive hops along c are uncorrelated and each of the two directions has the rate k, every hop adds c² to the mean square displacement. Then ⟨X²⟩ = 2kc²t, and comparison with ⟨X²⟩ = 2Dt yields the diffusion coefficient along c:

D = kc² = 1.13 × 10⁻⁷ cm²/s.